# Estimating the EXAFS Amplitude Factor from Relaxed Orbitals: Fluoride in LiF: a numerical check

```python
"""
Result under test: for a ten-electron ion with a spin-up 1s hole,
S0^2 = <2s'up|2s>^2 * Ddown^2 * <2p'up|2p>^6 * <2p'down|2p>^6.
Primes mark orbitals relaxed around the hole; Ddown is the determinant of
the spin-down 1s,2s overlaps. The orbitals are radial unrestricted
Hartree-Fock orbitals, expanded in r^(l+1) exp(-zeta r).
Example: F- in LiF, held in a shell of charge +1 and radius R that gives
the Madelung potential. Hartree atomic units are used throughout.
"""
from itertools import combinations
from math import factorial
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import gammainc, gammaincc
from pyscf import gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
Z = 9.0
zeta = [0.7 * 1.5 ** np.arange(11), 0.6 * 1.5 ** np.arange(9)]
norm = [np.sqrt((2 * zeta[l]) ** (2 * l + 3) / factorial(2 * l + 2))
        for l in (0, 1)]


def ordered_integral(p, q, a, b):
    """Integral of r^p exp(-a r) s^q exp(-b s) over 0 < s < r."""
    return sum(factorial(p) / factorial(m) * factorial(q + m)
               / (a ** (p - m + 1) * (a + b) ** (q + m + 1))
               for m in range(p + 1))


def slater_tensor(k, la, lb, lc, ld):
    """R^k with pair (a,b) at radius 1 and pair (c,d) at radius 2."""
    a = (zeta[la][:, None] + zeta[lb])[:, :, None, None]
    b = (zeta[lc][:, None] + zeta[ld])[None, None, :, :]
    n1, n2 = la + lb + 2, lc + ld + 2
    value = (ordered_integral(n1 - k - 1, n2 + k, a, b)
             + ordered_integral(n2 - k - 1, n1 + k, b, a))
    return value * np.einsum("i,j,k,l->ijkl", norm[la], norm[lb],
                             norm[lc], norm[ld])


direct = [[slater_tensor(0, l, l, m, m) for m in (0, 1)] for l in (0, 1)]
exchange_sp = slater_tensor(1, 0, 1, 0, 1)
exchange_pp = direct[1][1] + 0.4 * slater_tensor(2, 1, 1, 1, 1)
alpha_sum = [z[:, None] + z for z in zeta]
overlap = [np.outer(norm[l], norm[l]) * factorial(2 * l + 2)
           / alpha_sum[l] ** (2 * l + 3) for l in (0, 1)]


def one_electron(l, shell_radius):
    a, n = alpha_sum[l], 2 * l + 2
    h = overlap[l] * (np.outer(zeta[l], zeta[l]) / 2 - Z * a / n)
    if shell_radius is not None:
        x = a * shell_radius
        inside = gammainc(n + 1, x) / shell_radius
        outside = gammaincc(n, x) * a / n
        h = h - overlap[l] * (inside + outside)
    return h


def fock_and_energy(density, h):
    total = [density[0][l] + density[1][l] for l in (0, 1)]
    coulomb = [np.einsum("ijkl,kl->ij", direct[l][0], total[0])
               + 3 * np.einsum("ijkl,kl->ij", direct[l][1], total[1])
               for l in (0, 1)]
    fock, energy = [], 0.0
    for ds, dp in density:
        ks = (np.einsum("ikjl,kl->ij", direct[0][0], ds)
              + np.einsum("ikjl,kl->ij", exchange_sp, dp))
        kp = (np.einsum("kilj,kl->ij", exchange_sp, ds) / 3
              + np.einsum("ikjl,kl->ij", exchange_pp, dp))
        f = [h[0] + coulomb[0] - ks, h[1] + coulomb[1] - kp]
        fock.append(f)
        energy += 0.5 * (np.sum(ds * (h[0] + f[0]))
                         + 3 * np.sum(dp * (h[1] + f[1])))
    return fock, energy


def projector(c, filled):
    return c[:, filled] @ c[:, filled].T


def radial_scf(h, filled_s, start=None):
    """filled_s lists the occupied s orbitals for spin up and spin down."""
    density = start or [[np.zeros_like(h[0]), np.zeros_like(h[1])]
                        for _ in range(2)]
    for _ in range(600):
        fock, _ = fock_and_energy(density, h)
        solved = [[eigh(fock[s][l], overlap[l]) for l in (0, 1)]
                  for s in (0, 1)]
        new = [[projector(solved[s][0][1], filled_s[s]),
                projector(solved[s][1][1], [0])] for s in (0, 1)]
        change = max(np.max(np.abs(overlap[l] @ (new[s][l] - density[s][l])
                                   @ overlap[l]))
                     for s in (0, 1) for l in (0, 1))
        if change < 1e-9:
            break
        density = [[0.7 * density[s][l] + 0.3 * new[s][l]
                    for l in (0, 1)] for s in (0, 1)]
    assert change < 1e-9, "radial iteration did not converge"
    return solved, new, fock_and_energy(new, h)[1]


def mean_radius_p(c):
    return c @ (overlap[1] * 5 / alpha_sum[1]) @ c


def core_hole_study(shell_radius):
    h = [one_electron(l, shell_radius) for l in (0, 1)]
    ground, dens, e_ground = radial_scf(h, [[0, 1], [0, 1]])
    cs, cp = ground[0][0][1], ground[0][1][1]
    frozen = [[projector(cs, [1]), dens[0][1]], dens[1]]
    e_frozen = fock_and_energy(frozen, h)[1]
    hole, _, e_hole = radial_scf(h, [[1], [0, 1]], frozen)
    bs = [hole[s][0][1].T @ overlap[0] @ cs for s in (0, 1)]
    bp = [abs(hole[s][1][1][:, 0] @ overlap[1] @ cp[:, 0])
          for s in (0, 1)]
    s_up = abs(bs[0][1, 1])
    det_down = abs(np.linalg.det(bs[1][:2, :2]))
    s_factor = s_up ** 2 * det_down ** 2
    p_factor = bp[0] ** 6 * bp[1] ** 6
    diagonal = (s_up * bs[1][0, 0] * bs[1][1, 1]) ** 2 * p_factor
    completeness = sum(np.linalg.det(bs[1][list(pair), :2]) ** 2
                       for pair in combinations(range(len(zeta[0])), 2))
    spin_s = (hole[0][0][1][:, [1]].T @ overlap[0]
              @ hole[1][0][1][:, :2])
    spin_p = hole[0][1][1][:, 0] @ overlap[1] @ hole[1][1][1][:, 0]
    spin2 = 0.75 + 4 - np.sum(spin_s ** 2) - 3 * spin_p ** 2
    return dict(s02=s_factor * p_factor, s_factor=s_factor,
                p_factor=p_factor, diagonal=diagonal, s_up=s_up,
                s1_down=abs(bs[1][0, 0]), s2_down=abs(bs[1][1, 1]),
                det_down=det_down, p_up=bp[0], p_down=bp[1],
                e_ground=e_ground, e_frozen=e_frozen, e_hole=e_hole,
                eps_1s=ground[0][0][0][0], completeness=completeness,
                spin2=spin2, r_ground=mean_radius_p(cp[:, 0]),
                r_up=mean_radius_p(hole[0][1][1][:, 0]),
                r_down=mean_radius_p(hole[1][1][1][:, 0]))


def gaussian_study(shell_radius):
    """Full spin-orbital determinants; octahedral charges form the shell."""
    basis = [[0, [0.05 * 2.2 ** k, 1.0]] for k in range(21)]
    basis += [[1, [0.04 * 2.2 ** k, 1.0]] for k in range(14)]
    anion = gto.M(atom="F 0 0 0", unit="Bohr", basis={"F": basis},
                  charge=-1, spin=0, verbose=0)
    atom = gto.M(atom="F 0 0 0", unit="Bohr", basis={"F": basis},
                 charge=0, spin=1, verbose=0)
    core = scf.hf.get_hcore(anion)
    if shell_radius is not None:
        for axis in np.vstack([np.eye(3), -np.eye(3)]):
            with anion.with_rinv_origin(shell_radius * axis):
                core = core - anion.intor("int1e_rinv") / 6
    ground = scf.RHF(anion)
    ground.get_hcore = lambda *args: core
    ground.conv_tol = 1e-10
    e_ground = ground.kernel()
    c = ground.mo_coeff
    # The hole has the second spin here; this only relabels the two spins.
    occupation = np.zeros((2, c.shape[1]))
    occupation[0, :5] = 1
    occupation[1, 1:5] = 1
    hole = scf.UHF(atom)
    hole.get_hcore = lambda *args: core
    hole.get_occ = lambda mo_energy=None, mo_coeff=None: occupation
    hole.conv_tol = 1e-10
    start = np.array([projector(c, list(range(5))),
                      projector(c, list(range(1, 5)))])
    e_hole = hole.kernel(dm0=start)
    assert ground.converged and hole.converged
    metric = anion.intor("int1e_ovlp")
    full = hole.mo_coeff[0][:, :5].T @ metric @ c[:, :5]
    holed = hole.mo_coeff[1][:, 1:5].T @ metric @ c[:, 1:5]
    s02 = (np.linalg.det(full) * np.linalg.det(holed)) ** 2
    return s02, e_ground, e_hole


# Madelung constant: fast series against a charge-neutral cube sum.
odd = np.arange(1, 16, 2)
madelung = 12 * np.pi * np.sum(
    1 / np.cosh(np.pi / 2 * np.hypot(odd[:, None], odd)) ** 2)
side = np.arange(-20, 21)
x, y, z = np.meshgrid(side, side, side, indexing="ij")
edge = np.where(np.abs(side) == 20, 0.5, 1.0)
weight = np.einsum("i,j,k->ijk", edge, edge, edge)
distance = np.sqrt(x * x + y * y + z * z)
away = distance > 0
sign = 1 - 2 * ((x + y + z) % 2)
cube_sum = -np.sum((weight * sign)[away] / distance[away])
assert abs(madelung - cube_sum) < 1e-4

bond = 3.8
radius = bond / madelung
lif = core_hole_study(radius)
free = core_hole_study(None)
short = core_hole_study(3.6 / madelung)
long = core_hole_study(4.0 / madelung)

# The tolerances allow for the incompleteness of two different bases.
references = [gaussian_study(radius), gaussian_study(None)]
for result, reference in zip((lif, free), references):
    assert abs(result["s02"] - reference[0]) < 5e-4
    assert abs(result["e_ground"] - reference[1]) < 2e-3
    assert abs(result["e_hole"] - reference[2]) < 2e-3
    assert abs(result["e_frozen"] - result["e_ground"]
               + result["eps_1s"]) < 1e-6
    assert abs(result["completeness"] - 1) < 1e-7
    assert result["e_hole"] < result["e_frozen"]
    assert max(result["r_up"], result["r_down"]) < result["r_ground"]
    assert result["p_factor"] < result["s_factor"]


def slater_overlap_squared(n, z1, z2):
    return (4 * z1 * z2 / (z1 + z2) ** 2) ** (2 * n + 1)


def quadrature_overlap_squared(n, z1, z2):
    def moment(a):
        return quad(lambda r: r ** (2 * n) * np.exp(-a * r), 0, np.inf,
                    epsabs=1e-13, epsrel=1e-11)[0]
    return moment(z1 + z2) ** 2 / (moment(2 * z1) * moment(2 * z2))


outer_before, outer_after = Z - 4.15, Z - 3.30
hand_outer = slater_overlap_squared(2, outer_before / 2, outer_after / 2)
hand_inner = slater_overlap_squared(1, Z - 0.30, Z)
assert abs(hand_outer - quadrature_overlap_squared(
    2, outer_before / 2, outer_after / 2)) < 1e-8
assert abs(hand_inner - quadrature_overlap_squared(
    1, Z - 0.30, Z)) < 1e-8
hand_s02 = hand_inner * hand_outer ** 8

relaxation = lif["e_frozen"] - lif["e_hole"]
mean_satellite = relaxation / (1 - lif["s02"])

print(f"Nuclear charge Z: {Z:.0f}")
print(f"Rounded Li-F distance d: {bond:.1f} bohr")
print(f"Madelung constant, series: {madelung:.6f}")
print(f"Madelung constant, cube sum: {cube_sum:.6f}")
print(f"Shell radius R: {radius:.4f} bohr")
print(f"Shell potential energy of electron at centre: {-1/radius:.4f} hartree")
print("F- in LiF, radial Hartree-Fock:")
print(f"  overlap 2s up: {lif['s_up']:.6f}")
print(f"  overlap 1s down: {lif['s1_down']:.6f}")
print(f"  overlap 2s down: {lif['s2_down']:.6f}")
print(f"  determinant 1s,2s down: {lif['det_down']:.6f}")
print(f"  overlap 2p up: {lif['p_up']:.6f}")
print(f"  overlap 2p down: {lif['p_down']:.6f}")
print(f"  factor from s electrons: {lif['s_factor']:.5f}")
print(f"  factor from six 2p electrons: {lif['p_factor']:.5f}")
print(f"  S0^2, determinant: {lif['s02']:.4f}")
print(f"  S0^2, diagonal product only: {lif['diagonal']:.4f}")
print(f"  S0^2, Gaussian full determinant: {references[0][0]:.4f}")
print(f"  weight outside relaxed channel: {1-lif['s02']:.4f}")
print(f"  mean 2p radius, ground: {lif['r_ground']:.4f} bohr")
print(f"  mean 2p radius, hole, up: {lif['r_up']:.4f} bohr")
print(f"  mean 2p radius, hole, down: {lif['r_down']:.4f} bohr")
print(f"  ground energy: {lif['e_ground']:.4f} hartree")
print(f"  1s orbital energy: {lif['eps_1s']:.4f} hartree")
print(f"  frozen hole energy: {lif['e_frozen']:.4f} hartree")
print(f"  relaxed hole energy: {lif['e_hole']:.4f} hartree")
print(f"  relaxation energy: {relaxation:.4f} hartree")
print(f"  relaxation energy, converted: {relaxation*HARTREE_EV:.2f} eV")
print(f"  mean satellite excitation estimate: {mean_satellite:.3f} hartree")
print(f"  same, converted: {mean_satellite*HARTREE_EV:.1f} eV")
print(f"  spin expectation <S^2> with hole: {lif['spin2']:.6f}")
print(f"  sum of spin-down s weights: {lif['completeness']:.8f}")
print("Comparisons:")
print(f"  S0^2, free F-: {free['s02']:.4f}")
print(f"  S0^2, free F-, Gaussian: {references[1][0]:.4f}")
print(f"  mean 2p radius, free F- ground: {free['r_ground']:.4f} bohr")
print(f"  S0^2 for d = 3.6 bohr: {short['s02']:.4f}")
print(f"  S0^2 for d = 4.0 bohr: {long['s02']:.4f}")
print("Hand estimate with Slater screening:")
print(f"  outer effective charge before: {outer_before:.2f}")
print(f"  outer effective charge after: {outer_after:.2f}")
print(f"  squared overlap, one outer electron: {hand_outer:.5f}")
print(f"  squared overlap, remaining 1s electron: {hand_inner:.5f}")
print(f"  S0^2, hand estimate: {hand_s02:.4f}")
print("no test failed")
```

Output:

```
Nuclear charge Z: 9
Rounded Li-F distance d: 3.8 bohr
Madelung constant, series: 1.747565
Madelung constant, cube sum: 1.747565
Shell radius R: 2.1745 bohr
Shell potential energy of electron at centre: -0.4599 hartree
F- in LiF, radial Hartree-Fock:
  overlap 2s up: 0.996952
  overlap 1s down: 0.999433
  overlap 2s down: 0.991833
  determinant 1s,2s down: 0.991579
  overlap 2p up: 0.984465
  overlap 2p down: 0.974711
  factor from s electrons: 0.97724
  factor from six 2p electrons: 0.78065
  S0^2, determinant: 0.7629
  S0^2, diagonal product only: 0.7624
  S0^2, Gaussian full determinant: 0.7629
  weight outside relaxed channel: 0.2371
  mean 2p radius, ground: 1.2042 bohr
  mean 2p radius, hole, up: 0.9862 bohr
  mean 2p radius, hole, down: 0.9319 bohr
  ground energy: -103.9969 hartree
  1s orbital energy: -26.2021 hartree
  frozen hole energy: -77.7948 hartree
  relaxed hole energy: -78.6589 hartree
  relaxation energy: 0.8641 hartree
  relaxation energy, converted: 23.51 eV
  mean satellite excitation estimate: 3.644 hartree
  same, converted: 99.2 eV
  spin expectation <S^2> with hole: 0.760587
  sum of spin-down s weights: 1.00000000
Comparisons:
  S0^2, free F-: 0.7266
  S0^2, free F-, Gaussian: 0.7266
  mean 2p radius, free F- ground: 1.2556 bohr
  S0^2 for d = 3.6 bohr: 0.7668
  S0^2 for d = 4.0 bohr: 0.7593
Hand estimate with Slater screening:
  outer effective charge before: 4.85
  outer effective charge after: 5.70
  squared overlap, one outer electron: 0.96796
  squared overlap, remaining 1s electron: 0.99914
  S0^2, hand estimate: 0.7700
no test failed
```
